# Comment: slicing a wide conductor into joined strips without transposition: verification in Python

```python
# Result under test: slits parallel to the current, with the strips joined at
# both ends, leave most of the nonuniform ac current of a long flat line.
# Full transposition equalizes strip currents but leaves eddies inside strips.
# Symbols: rho resistivity, delta skin depth, U voltage drop per length,
# A vector potential, Z impedance per length, share = strip/total current.
# Cross-sections use filaments with exact rectangle-averaged logarithms.
# Lengths are in micrometres unless a name or conversion says otherwise.
import numpy as np
from scipy.constants import mu_0, epsilon_0, c as light_speed
from scipy.integrate import quad, dblquad

N = 10
STRIP, GAP, THICK = 1.6, 0.4, 1.0
RHO, FREQ = 2.0e-8, 5.0e9
LENGTH_M = 1.0e-3
UM = 1.0e-6


def log_table(nx, ny, dx, dy):
    """Mean ln(distance) between equal rectangles, by index offset."""
    def primitive(x, y):
        x, y = np.abs(x), np.abs(y)
        z = x + 1j * y
        safe = np.where(z == 0, 1.0, z)
        return (-(z**4 / 24 * (np.log(safe) - 25 / 12)).real
                + np.pi * x * y**3 / 12)
    m, n = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")
    total = np.zeros((nx, ny))
    for i, ci in ((-1, 1), (0, -2), (1, 1)):
        for j, cj in ((-1, 1), (0, -2), (1, 1)):
            total += ci * cj * primitive((m + i) * dx, (n + j) * dy)
    return total / (dx * dy)**2


def filaments(strip, gap, dx, ny, solid):
    ns, ng = round(strip / dx), round(gap / dx)
    col = np.arange(N * ns + (N - 1) * ng)
    k, r = np.divmod(col, ns + ng)
    label = np.where(r < ns, k, -1)
    if not solid:
        col, label = col[label >= 0], label[label >= 0]
    return (np.repeat(col, ny), np.tile(np.arange(ny), len(col)),
            np.repeat(label, ny))


def impedance(col, row, dx, dy, freq, rho):
    table = log_table(col.max() + 1, row.max() + 1, dx, dy)
    logs = table[np.abs(col[:, None] - col), np.abs(row[:, None] - row)]
    Z = -1j * freq * mu_0 * logs
    Z[np.diag_indices(len(col))] += rho / (dx * dy * UM**2)
    return Z


def line(solid, freq=FREQ, rho=RHO, dx=0.1, ny=6, strip=STRIP, gap=GAP,
         return_at=None):
    """Joined line: shares, R per metre, and position impedance if sliced."""
    col, row, label = filaments(strip, gap, dx, ny, solid)
    dy = THICK / ny
    Z = impedance(col, row, dx, dy, freq, rho)
    P = (label[:, None] == np.arange(N)).astype(float)
    x = (col + 0.5) * dx - (col.max() + 1) * dx / 2
    far = np.zeros(len(x))
    if return_at is not None:
        far = mu_0 / (2 * np.pi) * np.log(np.abs(return_at - x))
    X = np.linalg.solve(Z, np.column_stack([np.ones(len(x)), far, P]))
    drive = 2j * np.pi * freq * X[:, 1]
    U = (1 + drive.sum()) / X[:, 0].sum()
    current = U * X[:, 0] - drive
    loss_R = rho / (dx * dy * UM**2) * np.sum(np.abs(current)**2)
    if return_at is None:
        assert abs(loss_R / U.real - 1) < 1e-6
    share = P.T @ current
    share = share / share.sum()
    Zpos = None if solid else np.linalg.inv(P.T @ X[:, 2:])
    return share, loss_R, Zpos


def transposed_R(Zpos):
    return Zpos.sum().real / N**2


# --- averaged logarithms against direct quadrature ---
square = 4 * dblquad(lambda v, u: (1 - u) * (1 - v) * 0.5
                     * np.log(u*u + v*v), 0, 1, 0, 1)[0]
assert abs(log_table(1, 1, 1.0, 1.0)[0, 0] - square) < 1e-6
g, wt = np.polynomial.legendre.leggauss(8)
g, wt = g / 2, wt / 2
a, b, c1, d = np.meshgrid(g, g, g, g, indexing="ij")
weight = np.einsum("i,j,k,l->ijkl", wt, wt, wt, wt)
direct = np.sum(weight * 0.5 * np.log((0.2 * (3 + a - b))**2
                                      + (0.3 * (1 + c1 - d))**2))
assert abs(log_table(4, 2, 0.2, 0.3)[3, 1] - direct) < 1e-6


# --- weak crowding in a thin solid strip against its analytic law ---
def profile(u):
    return sum(s * np.log(s) if s > 0 else 0.0 for s in (1 + u, 1 - u))


mean_g = quad(profile, 0, 1)[0]
coef = quad(lambda u: profile(u)**2, 0, 1)[0] - mean_g**2
weak = 0.05
f_thin = 2 * weak * RHO / (20 * 0.1 * UM**2 * mu_0)
col, row, label = filaments(2.0, 0.0, 0.1, 1, True)
Zthin = impedance(col, row, 0.1, 0.1, f_thin, RHO)
R_thin = (1 / np.linalg.solve(Zthin, np.ones(len(col))).sum()).real
excess_thin = R_thin * 20 * 0.1 * UM**2 / RHO - 1
# finite thickness and next order in frequency allow a few percent
assert abs(excess_thin / (coef * weak**2) - 1) < 0.03

# --- weak crowding: total variance when joined, inner variance if transposed
f_low = 1.0e8
col, row, label = filaments(STRIP, GAP, 0.2, 3, False)
Zlow = impedance(col, row, 0.2, THICK / 3, f_low, RHO)
A0 = Zlow.imag.sum(axis=1) / (2 * np.pi * f_low * len(col))
area = N * STRIP * THICK * UM**2
factor = (2 * np.pi * f_low * area / RHO)**2
var_all = np.var(A0)
var_in = np.mean([np.var(A0[label == k]) for k in range(N)])
_, R_low, Z_low = line(False, freq=f_low, dx=0.2, ny=3)
excess_join = R_low * area / RHO - 1
excess_trans = transposed_R(Z_low) * area / RHO - 1
assert abs(excess_join / (factor * var_all) - 1) < 0.02
assert abs(excess_trans / (factor * var_in) - 1) < 0.02

# --- main example ---
s_solid, R_solid, _ = line(True)
s_cut, R_cut, Zpos = line(False)
R_trans = transposed_R(Zpos)
c_solid, Rc_solid, _ = line(True, dx=0.2, ny=3)
c_cut, Rc_cut, Zc = line(False, dx=0.2, ny=3)
mesh_R = 100 * max(abs(Rc_solid / R_solid - 1), abs(Rc_cut / R_cut - 1),
                   abs(transposed_R(Zc) / R_trans - 1))
mesh_s = 100 * max(np.abs(c_solid - s_solid).max(),
                   np.abs(c_cut - s_cut).max())
assert mesh_R < 3 and mesh_s < 0.5

# equal sharing would make this relative change equal to one
relative_change = (np.linalg.norm(s_cut - s_solid)
                   / np.linalg.norm(s_solid - 1 / N))
assert relative_change < 0.5
assert abs(s_cut[0]) > 1.3 * abs(s_cut[4])
# the change must vanish with the slit width, at fixed strip pitch
gap_change = {}
for gap in (0.4, 0.2, 0.1):
    pair = [line(kind, dx=0.1, ny=3, strip=STRIP + GAP - gap, gap=gap)[0]
            for kind in (True, False)]
    gap_change[gap] = 100 * np.abs(pair[0] - pair[1]).max()
assert gap_change[0.1] < gap_change[0.2] < gap_change[0.4]
assert gap_change[0.1] < 0.5 * gap_change[0.4]
dilute = line(True, rho=RHO * (STRIP + GAP) / STRIP)[0]
diff_dilute = 100 * np.abs(dilute - s_cut).max()


# --- transposition schedules, each solved as sections in series ---
def schedule_share(positions):
    Zavg = sum(Zpos[np.ix_(p, p)] for p in positions) / len(positions)
    current = np.linalg.solve(Zavg, np.ones(N))
    return current / current.sum(), (1 / current.sum()).real


k = np.arange(N)
cyclic = [(k + s) % N for s in range(N)]
irregular = [((k + 1) * (s + 1)) % 11 - 1 for s in range(N)]
for schedule in (cyclic, irregular):
    share, R = schedule_share(schedule)
    assert np.abs(share - 1 / N).max() < 1e-6
    assert abs(R / R_trans - 1) < 1e-6
s_trans = schedule_share(cyclic)[0]
s_flip, R_flip = schedule_share([k, k[::-1]])
assert np.abs(s_flip - s_cut).max() < 1e-5


# --- finite sheet in which current may also flow sideways ---
def sheet(length, cut):
    """Ends at fixed potential, one column per strip, zero-width slits."""
    nx, dx, dz = N, 2.0, 5.0
    nz = round(length / dz)

    def partial(offset, bar, gmd):
        def h(s):
            return s * np.arcsinh(s / gmd) - np.sqrt(s*s + gmd*gmd)
        return (mu_0 / (4 * np.pi) * UM
                * (h(offset + bar) + h(offset - bar) - 2 * h(offset)))
    zx, zz = [q.ravel() for q in np.meshgrid(np.arange(nx), np.arange(nz),
                                             indexing="ij")]
    tx, tz = [q.ravel() for q in np.meshgrid(np.arange(nx - 1),
                                             np.arange(1, nz),
                                             indexing="ij")]
    if cut:
        tx, tz = tx[:0], tz[:0]
    gz = np.exp(log_table(nx, 1, dx, THICK)[:, 0])
    gx = np.exp(log_table(nz, 1, dz, THICK)[:, 0])
    Lz = partial(np.abs(zz[:, None] - zz) * dz, dz,
                 gz[np.abs(zx[:, None] - zx)])
    Lx = partial(np.abs(tx[:, None] - tx) * dx, dx,
                 gx[np.abs(tz[:, None] - tz)])
    nl, nt, nn = len(zx), len(tx), nx * (nz - 1)
    M = np.zeros((nl + nt + nn,) * 2, complex)
    omega = 2 * np.pi * FREQ
    M[:nl, :nl] = 1j * omega * Lz + np.eye(nl) * RHO*dz/(dx*THICK*UM)
    M[nl:nl+nt, nl:nl+nt] = (1j * omega * Lx
                             + np.eye(nt) * RHO*dx/(dz*THICK*UM))
    B = np.zeros((nl + nt, nn))

    def node(x, z):
        return x * (nz - 1) + z - 1
    i = np.arange(nl)
    first, last = zz > 0, zz < nz - 1
    B[i[first], node(zx[first], zz[first])] = 1
    B[i[last], node(zx[last], zz[last] + 1)] = -1
    j = nl + np.arange(nt)
    B[j, node(tx, tz)] = 1
    B[j, node(tx + 1, tz)] = -1
    M[:nl+nt, nl+nt:] = -B
    M[nl+nt:, :nl+nt] = B.T
    rhs = np.zeros(len(M), complex)
    rhs[:nl][zz == 0] = 1
    current = np.linalg.solve(M, rhs)[:nl].reshape(nx, nz)
    middle = current[:, nz // 2]
    return middle / middle.sum()


long_solid, long_cut = sheet(240, False), sheet(240, True)
short_solid, short_cut = sheet(80, False), sheet(80, True)
sheet_long = 100 * np.abs(long_solid - long_cut).max()
sheet_short = 100 * np.abs(short_solid - short_cut).max()
infinite = line(True, dx=2.0, ny=1, strip=2.0, gap=0.0)[0]
sheet_inf = 100 * np.abs(long_solid - infinite).max()
assert sheet_long < 1.0 and sheet_long < sheet_short
assert sheet_inf < 0.5

# --- sizes of neglected effects ---
ret_solid = line(True, dx=0.2, ny=3, return_at=100.0)
ret_cut = line(False, dx=0.2, ny=3, return_at=100.0)
hot_rho = RHO * (1 + 0.0039 * (378 - 300))
hot_share, hot_R, _ = line(False, rho=hot_rho, dx=0.2, ny=3)
mfp = 0.04
surface = 100 * 3 / 8 * mfp * (1 / THICK + 1 / STRIP)
U_pos = Zpos.sum(axis=1) / N
spread_U = np.abs(U_pos[:, None] - U_pos).max()
eps_r = 4.0
cap = eps_r * epsilon_0 * THICK / GAP * LENGTH_M
# neighbour voltage sums telescope to at most one section's largest difference
neighbour_voltage = spread_U * LENGTH_M / N
leak = 100 * 2 * np.pi * FREQ * cap * neighbour_voltage / (1 / N)
wavelength = light_speed / FREQ / np.sqrt(eps_r)
delta = np.sqrt(RHO / (np.pi * FREQ * mu_0)) / UM
width = N * STRIP + (N - 1) * GAP
dc_solid = RHO / (width * THICK * UM**2)
dc_cut = RHO / area
allowance = N * (R_solid - R_trans) * LENGTH_M


def five(share):
    return " ".join(f"{100 * abs(v):.2f}" for v in share[:5])


print(f"Strips {N}, strip {STRIP} um, gap {GAP} um, thickness {THICK} um")
print(f"Overall width {width:.1f} um, line length {LENGTH_M*1e3:.1f} mm")
print(f"Resistivity {RHO*1e8:.1f} uOhm cm, frequency {FREQ/1e9:.1f} GHz")
print(f"Skin depth {delta:.3f} um")
print(f"Crowding parameter w t/(2 pi delta^2): "
      f"{width*THICK/(2*np.pi*delta**2):.2f}")
print(f"Thin-strip coefficient c: {coef:.4f}")
print(f"Thin-strip test excess R: solved {excess_thin:.3e}, "
      f"law {coef*weak**2:.3e}")
print("Share magnitudes, edge to centre (positions 1-5), percent of total:")
print("  solid, same windows:", five(s_solid))
print("  sliced and joined:  ", five(s_cut))
print("  fully transposed:   ", five(s_trans))
print("  reversed halfway:   ", five(s_flip))
print(f"Edge/centre ratio: solid {abs(s_solid[0]/s_solid[4]):.3f}, "
      f"sliced {abs(s_cut[0]/s_cut[4]):.3f}")
print(f"Change by slicing / solid's departure from equal shares: "
      f"{relative_change:.3f}")
print("Largest complex share change by slicing, 2 um pitch:")
for gap, change in gap_change.items():
    print(f"  gap {gap:.1f} um: {change:.3f} points")
print(f"  sliced (0.4 um) vs solid of {(STRIP+GAP)/STRIP:.2f} times "
      f"resistivity: {diff_dilute:.3f} points")
print(f"DC resistance: solid {dc_solid/1e3:.4f}, "
      f"sliced {dc_cut/1e3:.4f} Ohm/mm")
print(f"AC resistance: solid {R_solid/1e3:.4f}, sliced {R_cut/1e3:.4f}, "
      f"transposed {R_trans/1e3:.4f} Ohm/mm")
print(f"AC/DC, own metal: solid {R_solid/dc_solid:.4f}, "
      f"sliced {R_cut/dc_cut:.4f}, transposed {R_trans/dc_cut:.4f}")
print(f"Halfway reversal: AC resistance {R_flip/1e3:.4f} Ohm/mm")
print(f"Extra crossover resistance allowed per strip: {allowance:.3f} Ohm")
print(f"Mesh halving shift: R {mesh_R:.3f} %, share {mesh_s:.3f} points")
print(f"At 0.1 GHz, excess R/Rdc: joined {excess_join:.3e}, "
      f"transposed {excess_trans:.3e}")
print(f"  variance law: joined {factor*var_all:.3e}, "
      f"transposed {factor*var_in:.3e}")
print(f"  variance of A between strips: {100*(1-var_in/var_all):.2f} %")
print("AC resistance (coarser mesh, slightly low at high frequency), Ohm/mm:")
for f in (1e9, 2e9, 5e9, 10e9, 20e9):
    rs = line(True, freq=f, dx=0.2, ny=3)[1]
    _, rc, zf = line(False, freq=f, dx=0.2, ny=3)
    print(f"  {f/1e9:4.0f} GHz: solid {rs/1e3:.3f}, sliced {rc/1e3:.3f}, "
          f"transposed {transposed_R(zf)/1e3:.3f}")
print("Finite 20 um wide sheet, sideways current allowed, zero-width slits:")
print(f"  mid-length share change by slits: 80 um long {sheet_short:.3f}, "
      f"240 um long {sheet_long:.3f} points")
print(f"  uncut 240 um sheet vs infinite line: {sheet_inf:.3f} points")
print("Neglected effects:")
print(f"  return at 100 um, far/near edge share: solid "
      f"{100*abs(ret_solid[0][0]):.2f}/{100*abs(ret_solid[0][-1]):.2f}, "
      f"sliced {100*abs(ret_cut[0][0]):.2f}/"
      f"{100*abs(ret_cut[0][-1]):.2f} %")
print(f"  return at 100 um, sliced R change: "
      f"{100*(ret_cut[1]/Rc_cut-1):.2f} %")
print(f"  at 378 K: resistivity {hot_rho*1e8:.2f} uOhm cm, sliced edge "
      f"share {100*abs(hot_share[0]):.2f} %, R {hot_R/1e3:.3f} Ohm/mm")
print(f"  mean free path (rough) {mfp*1e3:.0f} nm, over skin depth "
      f"{mfp/delta:.3f}")
print(f"  diffuse surface scattering, strip resistivity rise: {surface:.1f} %")
print(f"  capacitive current between transposed strips, upper estimate: "
      f"{leak:.2f} % of strip current")
print(f"  length/wavelength in insulator (eps_r {eps_r:.0f}): "
      f"{LENGTH_M/wavelength:.4f}")
print("all good")
```

Output:

```
Strips 10, strip 1.6 um, gap 0.4 um, thickness 1.0 um
Overall width 19.6 um, line length 1.0 mm
Resistivity 2.0 uOhm cm, frequency 5.0 GHz
Skin depth 1.007 um
Crowding parameter w t/(2 pi delta^2): 3.08
Thin-strip coefficient c: 0.1401
Thin-strip test excess R: solved 3.494e-04, law 3.502e-04
Share magnitudes, edge to centre (positions 1-5), percent of total:
  solid, same windows: 18.82 11.29 8.05 6.85 6.44
  sliced and joined:   17.22 11.40 8.51 7.24 6.78
  fully transposed:    10.00 10.00 10.00 10.00 10.00
  reversed halfway:    17.22 11.40 8.51 7.24 6.78
Edge/centre ratio: solid 2.921, sliced 2.541
Change by slicing / solid's departure from equal shares: 0.166
Largest complex share change by slicing, 2 um pitch:
  gap 0.4 um: 1.637 points
  gap 0.2 um: 0.791 points
  gap 0.1 um: 0.389 points
  sliced (0.4 um) vs solid of 1.25 times resistivity: 0.904 points
DC resistance: solid 1.0204, sliced 1.2500 Ohm/mm
AC resistance: solid 1.3188, sliced 1.5279, transposed 1.2970 Ohm/mm
AC/DC, own metal: solid 1.2924, sliced 1.2223, transposed 1.0376
Halfway reversal: AC resistance 1.5279 Ohm/mm
Extra crossover resistance allowed per strip: 0.218 Ohm
Mesh halving shift: R 0.161 %, share 0.006 points
At 0.1 GHz, excess R/Rdc: joined 3.314e-04, transposed 1.479e-05
  variance law: joined 3.318e-04, transposed 1.479e-05
  variance of A between strips: 95.54 %
AC resistance (coarser mesh, slightly low at high frequency), Ohm/mm:
     1 GHz: solid 1.065, sliced 1.286, transposed 1.252
     2 GHz: solid 1.142, sliced 1.358, transposed 1.257
     5 GHz: solid 1.317, sliced 1.526, transposed 1.295
    10 GHz: solid 1.499, sliced 1.687, transposed 1.416
    20 GHz: solid 1.748, sliced 1.907, transposed 1.767
Finite 20 um wide sheet, sideways current allowed, zero-width slits:
  mid-length share change by slits: 80 um long 0.460, 240 um long 0.209 points
  uncut 240 um sheet vs infinite line: 0.025 points
Neglected effects:
  return at 100 um, far/near edge share: solid 17.16/20.63, sliced 15.72/18.85 %
  return at 100 um, sliced R change: 0.90 %
  at 378 K: resistivity 2.61 uOhm cm, sliced edge share 16.09 %, R 1.919 Ohm/mm
  mean free path (rough) 40 nm, over skin depth 0.040
  diffuse surface scattering, strip resistivity rise: 2.4 %
  capacitive current between transposed strips, upper estimate: 0.85 % of strip current
  length/wavelength in insulator (eps_r 4): 0.0334
all good
```
